**PAW atomic energies on zero-flux volumes: numerical test**

The program tests that a PAW total energy splits into atomic energies $E_a$: kinetic and exchange terms over density basins, Coulomb terms over potential basins, and the one-centre correction of each atom. The model is a periodic stack of two unequal smeared charged sheets A and B with local exchange, solved self-consistently and then mapped to PAW form. The program asserts that the gradient and Laplacian kinetic forms agree, and likewise the field and charge-potential Coulomb forms, separately for the smooth and one-centre parts, with one, two and three reference energies. It also asserts that the PAW terms approach the all-electron basin integrals, that the atomic energies add up to the total energy from the eigenvalues, and that the gauge gaps on the midplane volume of A equal the boundary flux. For a three-dimensional two-centre Gaussian orbital, it asserts that the two kinetic forms agree on the curved zero-flux surface and differ on a flat cut. The output gives $E_A=0.0703$ and $E_B=-0.0489$ hartree, with a largest term error of about $10^{-8}$ hartree for three reference energies. On the potential basin of A the two kinetic forms differ by 0.064 hartree, which shows why the kinetic and Coulomb terms need different volumes.

## Numerical check

```python
"""
Result under test: the PAW energy of a crystal splits into atomic energies
  E_a = int_{density basin}(kinetic + exchange) + int_{potential basin}(Coulomb)
        + one-centre correction of atom a,
free of the kinetic gauge (|psi'|^2/2 or -psi* psi''/2) and of the Coulomb
gauge (field energy or charge times potential), because the normal slope of
the density, or of the potential, vanishes on the basin boundaries.
Model: smeared charged sheets normal to x, period L, lateral cell area S.
All densities are per length x and lateral cell; electron charge counts +.
Hartree atomic units. Columns of the energy tables: kinetic (gradient form),
kinetic (Laplacian form), Coulomb (field form), Coulomb (charge-potential
form), exchange.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.interpolate import BPoly, CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq

pi = np.pi
L, S, sigma, rc = 10.0, 10.0, 0.2, 1.3
X = np.array([2.5, 7.0])
Z = np.array([2.1, 1.9])
names = "AB"


def gaussians(x, width):
    total = np.zeros_like(x)
    for charge, centre in zip(Z, X):
        for image in (-L, 0.0, L):
            total += charge * np.exp(-(x - centre - image)**2 / (2 * width**2))
    return total / (width * np.sqrt(2 * pi))


def poisson(rho):
    """Periodic potential and its slope from v'' = -4 pi rho / S."""
    g = 2 * pi * np.fft.fftfreq(len(rho), L / len(rho))
    vg = np.zeros(len(rho), complex)
    vg[1:] = 4 * pi * np.fft.fft(rho)[1:] / (S * g[1:]**2)
    return np.fft.ifft(vg).real, np.fft.ifft(1j * g * vg).real


def exchange_energy(n):
    return -0.75 * (3 / pi)**(1 / 3) * S * (n / S)**(4 / 3)


def exchange_potential(n):
    return -(3 * n / (pi * S))**(1 / 3)


# ---------- self-consistent all-electron solution in plane waves ----------
N = 121
order = np.rint(np.fft.fftfreq(N, 1 / N)).astype(int)
G = 2 * pi * order / L
x = np.arange(N) * L / N
kpoints = [pi / (4 * L), 3 * pi / (4 * L)]
difference = (order[:, None] - order[None, :]) % N
sheets = gaussians(x, sigma)
n = gaussians(x, 0.9)
for iteration in range(250):
    v_coulomb = poisson(n - sheets)[0]
    v_ks = v_coulomb + exchange_potential(n)
    v_matrix = (np.fft.fft(v_ks) / N)[difference]
    n_new = np.zeros(N)
    levels, coefficients = [], []
    for k in kpoints:
        e, c = eigh(np.diag((k + G)**2 / 2) + v_matrix, subset_by_index=[0, 1])
        levels.append(e)
        coefficients.append(c)
        # two electrons per band times k weight 1/2
        n_new += np.sum(abs(np.fft.ifft(c, axis=0) * N)**2, axis=1) / L
    change = np.max(abs(n_new - n))
    if change < 1e-11:
        break
    n = n + 0.2 * (n_new - n)
assert change < 1e-9
levels = np.array(levels)
dx = L / N
E_total = (levels.sum() - dx * np.sum(v_ks * n)
           + 0.5 * dx * np.sum((n - sheets) * v_coulomb)
           + dx * np.sum(exchange_energy(n)))

# ---------- all-electron fields on a fine grid ----------
M = 4000
h = L / M
xf = np.arange(M) * h
x2 = np.arange(2 * M) * h
K = int(round(rc / h))
weights = np.ones(2 * K + 1)
weights[1:-1:2] = 4
weights[2:-1:2] = 2
weights *= h / 3
orbitals = []
for k, c in zip(kpoints, coefficients):
    waves = np.exp(1j * np.outer(xf, k + G)) / np.sqrt(L)
    for band in range(2):
        orbitals.append([waves @ ((1j * (k + G))**d * c[:, band])
                         for d in range(3)])
psi = np.array(orbitals)              # orbital, derivative order, point


def densities(orb):
    density = np.sum(abs(orb[:, 0])**2, axis=0)
    gradient_form = 0.5 * np.sum(abs(orb[:, 1])**2, axis=0)
    laplacian_form = -0.5 * np.sum((orb[:, 0].conj() * orb[:, 2]).real, axis=0)
    return density, gradient_form, laplacian_form


def periodic_spline(f):
    return CubicSpline(x2, np.tile(f, 2))


def integral(f, volume):
    return float(periodic_spline(f).integrate(*volume))


def zero_slope_planes(slope):
    s = periodic_spline(slope)
    return [brentq(s, X[0] + rc, X[1] - rc),
            brentq(s, X[1] + rc, X[0] + L - rc)]


def volumes(planes):
    return [(planes[1], planes[0] + L), (planes[0], planes[1])]


nf, t_grad, t_lap = densities(psi)
slope_n = 2 * np.sum((psi[:, 0].conj() * psi[:, 1]).real, axis=0)
nuclei = gaussians(xf, sigma)
rho = nf - nuclei
v, dv = poisson(rho)
vks_fine = v + exchange_potential(nf)
vks_spline = CubicSpline(xf, vks_fine)
field_form, product_form = S * dv**2 / (8 * pi), 0.5 * rho * v
planes_n, planes_v = zero_slope_planes(slope_n), zero_slope_planes(dv)
basin_n, basin_v = volumes(planes_n), volumes(planes_v)
all_electron = np.array([
    [integral(t_grad, basin_n[a]), integral(t_lap, basin_n[a]),
     integral(field_form, basin_v[a]), integral(product_form, basin_v[a]),
     integral(exchange_energy(nf), basin_n[a])] for a in range(2)])


def isolated_coulomb(charge, y):
    """Field and product energies, inside the region, of a lone sheet charge."""
    enclosed = CubicSpline(y, charge).antiderivative()(y)
    slope = 4 * pi / S * (enclosed[-1] / 2 - enclosed)
    left = -2 * pi / S * (weights @ ((y - y[0]) * charge))
    pot = left + CubicSpline(y, slope).antiderivative()(y)
    return (S / (8 * pi) * (weights @ slope**2),
            0.5 * (weights @ (charge * pot)))


def paw(number):
    """PAW tables with `number` reference energies, two waves for each."""
    middle = (levels.max() + levels.min()) / 2
    half = (levels.max() - levels.min()) / 2
    refs = middle + half * np.cos(pi * (np.arange(number) + 0.5) / number)
    smooth, onsite = np.zeros((2, 5)), np.zeros((2, 5))
    rho_s = rho.copy()
    map_error = 0.0
    one_centre_ae_gap = []
    for a in range(2):
        i = int(round(X[a] / h))
        s = slice(i - K, i + K + 1)
        y = xf[s] - X[a]
        phi, phi_s = [], []
        for e in refs:
            def rhs(t, u):
                q = 2 * (vks_spline(t) - e)
                return [u[2], u[3], q * u[0], q * u[1]]
            sol = solve_ivp(rhs, (xf[s][0], xf[s][-1]), [1.0, 0.0, 0.0, 1.0],
                            t_eval=xf[s], method="DOP853",
                            rtol=1e-11, atol=1e-12, max_step=0.1).y
            for j in range(2):
                f, d = sol[j], sol[2 + j]
                dd = 2 * (vks_fine[s] - e) * f
                poly = BPoly.from_derivatives(
                    [y[0], y[-1]],
                    [[f[0], d[0], dd[0]], [f[-1], d[-1], dd[-1]]])
                phi.append([f, d, dd])
                phi_s.append([poly(y), poly(y, 1), poly(y, 2)])
        phi, phi_s = np.array(phi), np.array(phi_s)
        # projectors are combinations of these localized functions
        g = (1 - (y / rc)**2)**2 * phi_s[:, 0] * weights
        c = np.linalg.solve(g @ phi[:, 0].T, g @ psi[:, 0, s].T)
        one = np.einsum("mo,mdp->odp", c, phi)
        one_s = np.einsum("mo,mdp->odp", c, phi_s)
        pseudo = psi[:, :, s] - one + one_s
        # forward PAW map, with projectors dual to the smooth partial waves
        c_back = np.linalg.solve(g @ phi_s[:, 0].T, g @ pseudo[:, 0].T)
        back = pseudo[:, 0] + c_back.T @ (phi[:, 0] - phi_s[:, 0])
        map_error = max(map_error, np.max(abs(back - psi[:, 0, s])))
        n_ps, tg_ps, tl_ps = densities(pseudo)
        n_1, tg_1, tl_1 = densities(one)
        n_1s, tg_1s, tl_1s = densities(one_s)
        one_centre_ae_gap.append(weights @ (tg_1 - tl_1))
        for col, whole, part, d1 in (
                (0, t_grad, tg_ps, tg_1 - tg_1s),
                (1, t_lap, tl_ps, tl_1 - tl_1s),
                (4, exchange_energy(nf), exchange_energy(n_ps),
                 exchange_energy(n_1) - exchange_energy(n_1s))):
            smooth[a, col] = (integral(whole, basin_n[a])
                              - weights @ whole[s] + weights @ part)
            onsite[a, col] = weights @ d1
        # compensation: restore charge and dipole of the true one-centre charge
        shape0 = (1 - (y / rc)**2)**3
        shape1 = y * shape0
        shape0 = shape0 / (weights @ shape0)
        shape1 = shape1 / (weights @ (y * shape1))
        true_1 = n_1 - nuclei[s]
        comp = ((weights @ (true_1 - n_1s)) * shape0
                + (weights @ (y * (true_1 - n_1s))) * shape1)
        rho_s[s] = n_ps + comp
        onsite[a, 2:4] = (np.array(isolated_coulomb(true_1, y))
                          - np.array(isolated_coulomb(n_1s + comp, y)))
    net = h * rho_s.sum()
    rho_s -= rho_s.mean()     # net charge left by the incomplete expansion
    v_s, dv_s = poisson(rho_s)
    planes = zero_slope_planes(dv_s)
    for a, vol in enumerate(volumes(planes)):
        smooth[a, 2] = integral(S * dv_s**2 / (8 * pi), vol)
        smooth[a, 3] = integral(0.5 * rho_s * v_s, vol)
    return smooth, onsite, net, map_error, planes, one_centre_ae_gap


errors = {}
for number in (1, 2, 3):
    smooth, onsite, net, map_error, planes_s, ae_gap = paw(number)
    errors[number] = np.max(abs(smooth + onsite - all_electron))
    # both gauges agree for each part, even when the expansion is incomplete
    for table in (smooth, onsite):
        assert np.max(abs(table[:, 0] - table[:, 1])) < 1e-6
        assert np.max(abs(table[:, 2] - table[:, 3])) < 1e-6
assert map_error < 1e-5
assert errors[3] < 5e-4 and errors[3] < 0.1 * errors[1]
atoms = smooth + onsite
E_atom = atoms[:, 0] + atoms[:, 2] + atoms[:, 4]
E_atom_ae = all_electron[:, 0] + all_electron[:, 2] + all_electron[:, 4]
assert abs(E_atom_ae.sum() - E_total) < 1e-6
assert abs(E_atom.sum() - E_total) < 1e-3    # limited by the partial waves
assert min(abs(np.array(ae_gap))) > 1e-3     # single term is gauge dependent
for a in range(2):
    assert abs(integral(rho, basin_v[a])) < 1e-7

# ---------- other volumes: the gauge gap equals the boundary flux ----------
midplanes = [(X[0] + X[1]) / 2, (X[1] + X[0] + L) / 2]


def gauge_gaps(vol):
    return (integral(t_grad - t_lap, vol),
            integral(field_form - product_form, vol))


gap_mid = gauge_gaps(volumes(midplanes)[0])
gap_kin_on_v = gauge_gaps(basin_v[0])[0]
gap_coul_on_n = gauge_gaps(basin_n[0])[1]
lo, hi = volumes(midplanes)[0]
sn, sv, sdv = (periodic_spline(f) for f in (slope_n, v, dv))
assert abs(gap_mid[0] - (sn(hi) - sn(lo)) / 4) < 1e-7
assert abs(gap_mid[1] - S / (8 * pi)
           * (sv(hi) * sdv(hi) - sv(lo) * sdv(lo))) < 1e-7
assert min(abs(gap_mid[0]), abs(gap_kin_on_v), abs(gap_coul_on_n)) > 1e-5

# ---------- curved zero-flux surface of a two-centre Gaussian orbital ----------
al1, al2, R = 0.5, 0.7, 4.0


def two_centre(r, z):
    g1 = np.exp(-al1 * (r**2 + z**2))
    g2 = np.exp(-al2 * (r**2 + (z - R)**2))
    f_r = -2 * r * (al1 * g1 + al2 * g2)
    f_z = -2 * (al1 * z * g1 + al2 * (z - R) * g2)
    lap = ((4 * al1**2 * (r**2 + z**2) - 6 * al1) * g1
           + (4 * al2**2 * (r**2 + (z - R)**2) - 6 * al2) * g2)
    return g1 + g2, f_r, f_z, lap


z0 = brentq(lambda z: two_centre(0.0, z)[2], 1.0, 3.0)


def surface_slope(r, z):
    f = two_centre(r, z[0])
    return [f[2] / f[1]]


nodes, node_w = np.polynomial.legendre.leggauss(60)
r_nodes, r_w = 3 * (nodes + 1), 3 * node_w
z_surface = solve_ivp(surface_slope, (1e-4, 6.0), [z0], t_eval=r_nodes,
                      method="LSODA", rtol=1e-10, atol=1e-12).y[0]
z_nodes, z_w = np.polynomial.legendre.leggauss(120)


def below(z_top):
    """Integrals of psi^2 and of both kinetic forms (two electrons)."""
    out = np.zeros(3)
    for r, wr, top in zip(r_nodes, r_w, z_top):
        half = (top + 7.0) / 2
        z = -7.0 + half * (z_nodes + 1)
        f, f_r, f_z, lap = two_centre(r, z)
        w = 2 * pi * r * wr * half * z_w
        out += [w @ f**2, w @ (f_r**2 + f_z**2), -(w @ (f * lap))]
    return out


norm = below(np.full(60, 11.0))[0]
curved = below(z_surface) / norm
flat = below(np.full(60, z0)) / norm
assert abs(curved[1] - curved[2]) < 1e-6
assert abs(flat[1] - flat[2]) > 1e-5

# ---------- printed numbers ----------
to_eV = physical_constants["Hartree energy in eV"][0]
print(f"period {L} bohr, lateral area {S} bohr^2, sheet width {sigma} bohr")
print(f"sheet positions A, B: {X[0]}, {X[1]} bohr; region half-width {rc} bohr")
print(f"sheet charge magnitudes A, B: {Z[0]}, {Z[1]} e; electrons {h * nf.sum():.6f}")
print(f"occupied levels from {levels.min():.5f} to {levels.max():.5f} hartree")
print(f"total energy from eigenvalues: {E_total:.6f} hartree")
print(f"zero-slope planes, density: {planes_n[0]:.4f}, {planes_n[1]:.4f} bohr")
print(f"zero-slope planes, true potential: {planes_v[0]:.4f}, "
      f"{planes_v[1]:.4f} bohr")
print(f"zero-slope planes, PAW potential: {planes_s[0]:.4f}, "
      f"{planes_s[1]:.4f} bohr")
for a in range(2):
    print(f"atom {names[a]}: electrons in density basin "
          f"{integral(nf, basin_n[a]):.5f}, in potential basin "
          f"{integral(nf, basin_v[a]):.5f}")
labels = ["kinetic, gradient form", "kinetic, Laplacian form",
          "Coulomb, field form", "Coulomb, product form", "exchange"]
print("hartree: smooth part | one-centre | PAW sum | all-electron")
for a in range(2):
    for j, label in enumerate(labels):
        print(f"{names[a]} {label}: {smooth[a, j]:.6f} | {onsite[a, j]:.6f} | "
              f"{atoms[a, j]:.6f} | {all_electron[a, j]:.6f}")
for a in range(2):
    print(f"atomic energy {names[a]}: PAW {E_atom[a]:.6f}, all-electron "
          f"{E_atom_ae[a]:.6f} hartree; PAW {E_atom[a] * to_eV:.3f} eV")
print(f"sum of PAW atomic energies: {E_atom.sum():.6f} hartree")
for number in errors:
    print(f"largest PAW term error, {number} reference energies: "
          f"{errors[number]:.2e} hartree")
print(f"net charge left by 3 reference energies: {net:.2e} e")
print(f"gauge gap of true one-centre kinetic term alone, A, B: "
      f"{ae_gap[0]:.5f}, {ae_gap[1]:.5f} hartree")
print(f"midplane volume of A, kinetic gauge gap: {gap_mid[0]:.6f} hartree")
print(f"midplane volume of A, Coulomb gauge gap: {gap_mid[1]:.6f} hartree")
print(f"kinetic gap of A on potential basin: {gap_kin_on_v:.6f} hartree")
print(f"Coulomb gap of A on density basin: {gap_coul_on_n:.6f} hartree")
print(f"3D orbital: exponents {al1}, {al2} bohr^-2, distance {R} bohr")
print(f"3D surface height on axis {z0:.4f} bohr, at radius "
      f"{r_nodes[29]:.3f} bohr {z_surface[29]:.4f} bohr")
print(f"3D curved basin, gradient and Laplacian forms: {curved[1]:.7f}, "
      f"{curved[2]:.7f} hartree")
print(f"3D flat cut, gradient and Laplacian forms: {flat[1]:.7f}, "
      f"{flat[2]:.7f} hartree")
print("tests ok")
```

Printed output:

```
period 10.0 bohr, lateral area 10.0 bohr^2, sheet width 0.2 bohr
sheet positions A, B: 2.5, 7.0 bohr; region half-width 1.3 bohr
sheet charge magnitudes A, B: 2.1, 1.9 e; electrons 4.000000
occupied levels from -0.47155 to -0.30933 hartree
total energy from eigenvalues: 0.021319 hartree
zero-slope planes, density: 4.6881, 9.8162 bohr
zero-slope planes, true potential: 5.1254, 9.1270 bohr
zero-slope planes, PAW potential: 5.1254, 9.1270 bohr
atom A: electrons in density basin 2.01618, in potential basin 2.10000
atom B: electrons in density basin 1.98382, in potential basin 1.90000
hartree: smooth part | one-centre | PAW sum | all-electron
A kinetic, gradient form: 0.279777 | 0.073585 | 0.353362 | 0.353362
A kinetic, Laplacian form: 0.279777 | 0.073585 | 0.353362 | 0.353362
A Coulomb, field form: 0.118275 | 0.186874 | 0.305148 | 0.305148
A Coulomb, product form: 0.118275 | 0.186874 | 0.305148 | 0.305148
A exchange: -0.501062 | -0.087184 | -0.588246 | -0.588246
B kinetic, gradient form: 0.234435 | 0.054815 | 0.289249 | 0.289249
B kinetic, Laplacian form: 0.234435 | 0.054815 | 0.289249 | 0.289249
B Coulomb, field form: 0.074830 | 0.149543 | 0.224374 | 0.224374
B Coulomb, product form: 0.074830 | 0.149543 | 0.224374 | 0.224374
B exchange: -0.492013 | -0.070556 | -0.562569 | -0.562569
atomic energy A: PAW 0.070265, all-electron 0.070265 hartree; PAW 1.912 eV
atomic energy B: PAW -0.048946, all-electron -0.048946 hartree; PAW -1.332 eV
sum of PAW atomic energies: 0.021319 hartree
largest PAW term error, 1 reference energies: 1.80e-02 hartree
largest PAW term error, 2 reference energies: 6.26e-06 hartree
largest PAW term error, 3 reference energies: 1.06e-08 hartree
net charge left by 3 reference energies: 3.37e-11 e
gauge gap of true one-centre kinetic term alone, A, B: -0.21253, -0.20182 hartree
midplane volume of A, kinetic gauge gap: 0.007334 hartree
midplane volume of A, Coulomb gauge gap: 0.007036 hartree
kinetic gap of A on potential basin: 0.064084 hartree
Coulomb gap of A on density basin: 0.007722 hartree
3D orbital: exponents 0.5, 0.7 bohr^-2, distance 4.0 bohr
3D surface height on axis 2.1228 bohr, at radius 2.922 bohr 2.4220 bohr
3D curved basin, gradient and Laplacian forms: 0.9119935, 0.9119935 hartree
3D flat cut, gradient and Laplacian forms: 0.9112285, 0.9133760 hartree
tests ok
```
